# Configurational temperature as a check of local equilibrium in heat flow: verification in Python

```python
"""Configurational temperature: theta = <|grad U|^2> / <laplacian U>.

theta = k_B T for a classical canonical density exp(-U/theta).  The program
tests this identity, its window and cutoff corrections, and its use as a
local-equilibrium check in chains carrying heat between two Langevin baths.
Units inside: eV, angstrom, ps.  Mass unit: eV ps^2 / angstrom^2.
k = bond stiffness, lam = quartic on-site coefficient (energy lam x^4 / 4),
gamma = bath friction rate, U_ii = second derivative for atom i.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_continuous_lyapunov

kB = sc.k / sc.e
hbar = sc.hbar / sc.e * 1e12
mass_u = 170.0
m = mass_u * sc.atomic_mass / (sc.e * 1e-24 / 1e-20)
k, lam, gamma, spacing = 1.0, 100.0, 10.0, 3.0
N, T_hot, T_cold = 17, 350.0, 250.0
T0 = 0.5 * (T_hot + T_cold)
theta0 = kB * T0

# --- Equilibrium identity by quadrature; derivatives by finite differences
cubic = 3.0


def U2(a, b):
    return (0.5 * k * (a**2 + b**2 + (a - b)**2)
            + lam * (a**4 + b**4) / 4 + cubic * a**3 / 3)


axis = np.linspace(-0.6, 0.6, 401)
a, b = np.meshgrid(axis, axis, indexing="ij")
h = 1e-4
u = U2(a, b)
ga = (U2(a + h, b) - U2(a - h, b)) / (2 * h)
gb = (U2(a, b + h) - U2(a, b - h)) / (2 * h)
haa = (U2(a + h, b) - 2 * u + U2(a - h, b)) / h**2
hbb = (U2(a, b + h) - 2 * u + U2(a, b - h)) / h**2
prob = np.exp(-(u - u.min()) / theta0)
prob /= prob.sum()


def mean(f):
    return float((prob * f).sum())


T_total = mean(ga**2 + gb**2) / mean(haa + hbb) / kB
T_single = mean(ga**2) / mean(haa) / kB
assert abs(T_total / T0 - 1) < 1e-5
assert abs(T_single / T0 - 1) < 1e-5

# Smooth spatial window on the first coordinate
centre, width = 0.05, 0.04
w = np.exp(-(a - centre)**2 / (2 * width**2))
dw = -(a - centre) / width**2 * w
T_window_naive = mean(w * ga**2) / mean(w * haa) / kB
T_window = mean(w * ga**2) / mean(w * haa + dw * ga) / kB
assert abs(T_window / T0 - 1) < 1e-5
assert abs(T_window_naive / T0 - 1) > 0.01

# Potential cut at rc with a force jump, in a periodic cell
rc, cell = 0.3, 2.0


def boltz(r):
    return np.exp(-0.5 * k * (r**2 - rc**2) / theta0)


inside = 2 * quad(boltz, 0, rc)[0]
Z = inside + cell - 2 * rc
force2 = 2 * quad(lambda r: (k * r)**2 * boltz(r), 0, rc)[0] / Z
T_cut_naive = force2 / (k * inside / Z) / kB
T_cut = force2 / (k * inside / Z - 2 * k * rc / Z) / kB
assert abs(T_cut / T0 - 1) < 1e-7
assert abs(T_cut_naive / T0 - 1) > 0.01

# --- Harmonic chain between baths: stationary covariance
K = 2 * k * np.eye(N) - k * np.eye(N, k=1) - k * np.eye(N, k=-1)
fric = np.zeros(N)
fric[[0, -1]] = gamma
bath = np.zeros(N)
bath[0], bath[-1] = kB * T_hot, kB * T_cold
drift = np.block([[np.zeros((N, N)), np.eye(N)], [-K / m, -np.diag(fric)]])
noise = np.zeros((2 * N, 2 * N))
noise[N:, N:] = np.diag(2 * fric * bath / m)
cov = solve_continuous_lyapunov(drift, -noise)
X, V, XV = cov[:N, :N], cov[N:, N:], cov[:N, N:]
harm_kin = m * np.diag(V) / kB
harm_conf = np.diag(K @ X @ K) / np.diag(K) / kB
harm_corr = m * np.diag(K @ V) / np.diag(K) / kB
bonds = np.arange(N - 1)
harm_J = k * (XV[bonds, bonds + 1] - XV[bonds + 1, bonds + 1])
mid = N // 2
assert np.max(np.abs(harm_conf - harm_corr)[1:-1]) < 1e-5
assert abs(harm_conf[mid] - harm_kin[mid]) < 0.1
assert abs(harm_kin[3] - harm_kin[-4]) < 5.0
assert abs(harm_conf[1] - harm_kin[1]) > 1.0
assert harm_J.min() > 0 and np.ptp(harm_J) < 1e-6 * harm_J.mean()

# --- Time-step shift of velocity Verlet on one oscillator (unit mass)
step, q, p = 0.3, 1.0, 0.0
sums = np.zeros(3)
for _ in range(20000):
    p -= 0.5 * step * q
    q += step * p
    p -= 0.5 * step * q
    sums += (q * q, p * p, p * p + (0.5 * step * q)**2)
full_ratio, half_ratio = sums[1] / sums[0], sums[2] / sums[0]
assert abs(full_ratio - (1 - step**2 / 4)) < 1e-3
assert abs(half_ratio - 1) < 1e-3

# --- Anharmonic chain: many independent copies, Langevin baths at the ends
rng = np.random.default_rng(12345)
copies, dt, n_equil, n_run, every = 1000, 0.005, 4000, 20000, 8
profile = kB * np.linspace(T_hot, T_cold, N)[:, None]
start_var = (-2 * k + np.sqrt(4 * k**2 + 12 * lam * profile)) / (6 * lam)
x = np.sqrt(start_var) * rng.standard_normal((N, copies))
v = np.sqrt(profile / m) * rng.standard_normal((N, copies))


def force(y):
    f = y * y
    f *= -lam
    f -= 2 * k
    f *= y
    ky = k * y
    f[1:] += ky[:-1]
    f[:-1] += ky[1:]
    return f


def hess_times(curv, y):
    out = curv * y
    out[1:] -= k * y[:-1]
    out[:-1] -= k * y[1:]
    return out


# The hand-coded force is checked against the potential energy itself
def energy(y):
    padded = np.concatenate([[0.0], y, [0.0]])
    return 0.5 * k * np.sum(np.diff(padded)**2) + lam * np.sum(y**4) / 4


y0 = x[:, 0].copy()
num_force = np.array([(energy(y0 - h * e) - energy(y0 + h * e)) / (2 * h)
                      for e in np.eye(N)])
assert np.allclose(num_force, force(y0[:, None])[:, 0], atol=1e-5)

kick = dt / (2 * m)
decay = np.exp(-gamma * dt)
amp = np.sqrt((1 - decay**2) * np.array([T_hot, T_cold]) * kB / m)
F2, H, KE, VV = (np.zeros((N, copies)) for _ in range(4))
J = np.zeros((N - 1, copies))
samples = 0
f = force(x)
for n in range(n_equil + n_run):
    v += kick * f
    x += (0.5 * dt) * v
    xi = rng.standard_normal((2, copies))
    v[0] = decay * v[0] + amp[0] * xi[0]
    v[-1] = decay * v[-1] + amp[1] * xi[1]
    x += (0.5 * dt) * v
    f = force(x)
    v += kick * f
    if n >= n_equil and n % every == 0:
        curv = 2 * k + 3 * lam * x * x
        g = kick * f
        F2 += f * f
        H += curv
        # velocity products averaged over the two adjacent half steps
        KE += m * (v * v + g * g)
        VV += m * (v * hess_times(curv, v) + g * hess_times(curv, g))
        J += 0.5 * k * (x[:-1] - x[1:]) * (v[:-1] + v[1:])
        samples += 1
for arr in (F2, H, KE, VV, J):
    arr /= samples


def stderr(arr):
    return arr.std(axis=-1, ddof=1) / np.sqrt(copies)


Hm = H.mean(axis=1)
T_kin = KE.mean(axis=1) / kB
T_conf = F2.mean(axis=1) / Hm / kB
T_corr = VV.mean(axis=1) / Hm / kB
# per-copy linearised fluctuation of the ratio, in kelvin
dev_conf = (F2 - kB * T_conf[:, None] * H) / Hm[:, None] / kB
dev_kin = KE / kB - T_kin[:, None]
dev_corr = (VV - kB * T_corr[:, None] * H) / Hm[:, None] / kB
diff = T_conf - T_kin
err = stderr(dev_conf - dev_kin)
err_corr = stderr(dev_conf - dev_corr)
inner = slice(3, N - 3)
mean_diff = diff[inner].mean()
mean_err = float(stderr((dev_conf - dev_kin)[inner].mean(axis=0)))
rms_diff = np.sqrt(np.mean(diff[inner]**2))
# Next to five standard errors, 1 K leaves room for the small time-step error
# and, in the first test, for a real nonequilibrium offset of similar size
assert np.all(np.abs(diff[inner]) < 5 * err[inner] + 1.0)
assert np.all(np.abs(T_conf - T_corr)[1:-1] < 5 * err_corr[1:-1] + 1.0)
assert T_kin[3] - T_kin[-4] > 20.0
J_left, J_right = J[:N // 2].mean(axis=0), J[N // 2:].mean(axis=0)
assert abs((J_left - J_right).mean()) < 5 * stderr(J_left - J_right)
J_copy = J.mean(axis=0)
J_mean, J_err = J_copy.mean(), float(stderr(J_copy))
assert J_mean > 5 * J_err
slope = np.polyfit(np.arange(N)[inner], T_kin[inner], 1)[0]
dt_shift = T0 * dt**2 * Hm[mid] / (4 * m)

# --- Finite-gradient shift in a local canonical density, pinned chain
pin = Hm[mid] - 2 * k
L, site = 41, 16
KL = (2 * k + pin) * np.eye(L) - k * np.eye(L, k=1) - k * np.eye(L, k=-1)


def local_shift(grad):
    beta = 1 + grad * (np.arange(L) - site)
    bond = k * np.concatenate(
        [[beta[0]], 0.5 * (beta[1:] + beta[:-1]), [beta[-1]]])
    M = (np.diag(pin * beta + bond[1:] + bond[:-1])
         - np.diag(bond[1:-1], 1) - np.diag(bond[1:-1], -1))
    return (KL @ np.linalg.inv(M) @ KL)[site, site] / KL[site, site] - 1


grad = abs(slope) / T0
G = np.linalg.inv(KL)
i, j = site + 1, site - 1
shift_formula = (grad**2 * k**2 / 4 * (G[i, i] + G[j, j] - 2 * G[i, j])
                 / KL[site, site])
shift = local_shift(grad)
assert abs(shift / shift_formula - 1) < 0.02
assert abs(shift / local_shift(grad / 2) - 4) < 0.1

# --- Quantum excess for the stiffest mode, harmonic estimate
omega_top = np.sqrt((4 * k + pin) / m)
t = theta0 / (hbar * omega_top)
dq = 0.15
idx = np.arange(-100, 101)
sep = idx[:, None] - idx[None, :]
safe = np.where(sep == 0, 1, sep)
kinetic = np.where(sep == 0, np.pi**2 / 6, (-1.0)**np.abs(sep) / safe**2) / dq**2
levels, states = np.linalg.eigh(kinetic + np.diag(0.5 * (idx * dq)**2))
weight = np.exp(-(levels - levels[0]) / t)
q2 = ((states**2).T @ (idx * dq)**2) @ weight / weight.sum()
coth_value = 0.5 / np.tanh(0.5 / t)
assert abs(q2 / coth_value - 1) < 1e-6
quantum_excess = T0 * (coth_value / t - 1)

# --- Output
print(f"Mass {mass_u:.0f} u; bond stiffness {k:.1f} eV/A^2")
print(f"Quartic coefficient {lam:.0f} eV/A^4; spacing {spacing:.1f} A")
print(f"Atoms {N}; baths {T_hot:.0f} K and {T_cold:.0f} K")
print(f"Bath friction {gamma:.0f} 1/ps; time step {dt*1000:.0f} fs")
print(f"Copies {copies}; sampled time per copy {n_run*dt:.0f} ps")
print(f"Discarded start-up time per copy {n_equil*dt:.0f} ps")
print(f"k_B T at {T0:.0f} K: {theta0:.5f} eV")
print("QUADRATURE, true temperature", f"{T0:.0f} K")
print(f"Cubic coefficient {cubic:.0f} eV/A^3 (term c x^3/3, atom 1)")
print(f"Both coordinates: {T_total:.3f} K; one: {T_single:.3f} K")
print(f"Window centre {centre:.2f} A, width {width:.2f} A")
print(f"Window, w' term omitted: {T_window_naive:.1f} K")
print(f"Window, w' term kept: {T_window:.3f} K")
print(f"Cutoff {rc:.1f} A in periodic cell {cell:.1f} A")
print(f"Cutoff, delta term omitted: {T_cut_naive:.1f} K")
print(f"Cutoff, delta term kept: {T_cut:.3f} K")
print("HARMONIC CHAIN (no quartic term)")
for s in (1, 3, mid, N - 4, N - 2):
    print(f"Atom {s+1}: kinetic {harm_kin[s]:.2f} K, "
          f"configurational {harm_conf[s]:.2f} K")
print(f"Heat current {harm_J.mean():.5f} eV/ps")
print("ANHARMONIC CHAIN: atom, T_kin, T_conf, difference, std error (K)")
for s in range(1, N - 1):
    print(f"{s+1:3d} {T_kin[s]:8.2f} {T_conf[s]:8.2f} "
          f"{diff[s]:7.2f} {err[s]:6.2f}")
print(f"Atoms 4 to {N-3}: mean difference {mean_diff:.2f} K, "
      f"std error {mean_err:.2f} K")
print(f"Atoms 4 to {N-3}: rms difference {rms_diff:.2f} K")
print("Largest |T_conf - velocity-correlation formula|: "
      f"{np.max(np.abs(T_conf - T_corr)[1:-1]):.2f} K")
print(f"Temperature gradient {slope/(spacing/10):.2f} K/nm")
print(f"Heat current {J_mean:.5f} eV/ps, std error {J_err:.5f} eV/ps")
print(f"Heat current converted: {J_mean*sc.e*1e12*1e9:.3f} nW")
print(f"Mean curvature U_ii, middle atom: {Hm[mid]:.3f} eV/A^2")
print("SIZES OF ERRORS AND NEGLECTED EFFECTS")
print(f"Verlet test at omega dt = {step:.1f}: full-step ratio "
      f"{full_ratio:.4f}, half-step {half_ratio:.4f}")
print(f"Full-step kinetic shift avoided: {dt_shift:.2f} K")
print(f"Finite-gradient shift (harmonic, linear inverse temperature): {shift*T0:.2e} K")
print(f"Top mode energy {hbar*omega_top:.4f} eV")
print(f"Quantum excess of top mode at {T0:.0f} K: {quantum_excess:.2f} K")
print("PASS")
```

Running it gives:

```
Mass 170 u; bond stiffness 1.0 eV/A^2
Quartic coefficient 100 eV/A^4; spacing 3.0 A
Atoms 17; baths 350 K and 250 K
Bath friction 10 1/ps; time step 5 fs
Copies 1000; sampled time per copy 100 ps
Discarded start-up time per copy 20 ps
k_B T at 300 K: 0.02585 eV
QUADRATURE, true temperature 300 K
Cubic coefficient 3 eV/A^3 (term c x^3/3, atom 1)
Both coordinates: 300.000 K; one: 300.000 K
Window centre 0.05 A, width 0.04 A
Window, w' term omitted: 113.4 K
Window, w' term kept: 300.000 K
Cutoff 0.3 A in periodic cell 2.0 A
Cutoff, delta term omitted: 216.5 K
Cutoff, delta term kept: 300.000 K
HARMONIC CHAIN (no quartic term)
Atom 2: kinetic 296.89 K, configurational 300.88 K
Atom 4: kinetic 299.84 K, configurational 300.05 K
Atom 9: kinetic 300.00 K, configurational 300.00 K
Atom 14: kinetic 300.16 K, configurational 299.95 K
Atom 16: kinetic 303.11 K, configurational 299.12 K
Heat current 0.01171 eV/ps
ANHARMONIC CHAIN: atom, T_kin, T_conf, difference, std error (K)
  2   330.31   332.26    1.95   0.49
  3   327.83   330.03    2.20   0.67
  4   324.22   326.40    2.17   0.80
  5   320.05   322.24    2.20   1.14
  6   315.57   317.53    1.96   0.68
  7   309.23   311.09    1.86   0.67
  8   304.19   305.51    1.32   0.66
  9   300.44   302.23    1.79   0.66
 10   296.33   297.94    1.61   0.71
 11   292.71   294.33    1.62   0.65
 12   287.45   289.05    1.60   0.62
 13   283.65   284.66    1.00   0.62
 14   279.39   280.03    0.64   0.57
 15   275.00   275.49    0.49   0.54
 16   271.93   271.76   -0.16   0.36
Atoms 4 to 14: mean difference 1.62 K, std error 0.54 K
Atoms 4 to 14: rms difference 1.68 K
Largest |T_conf - velocity-correlation formula|: 0.47 K
Temperature gradient -15.00 K/nm
Heat current 0.00222 eV/ps, std error 0.00006 eV/ps
Heat current converted: 0.356 nW
Mean curvature U_ii, middle atom: 4.332 eV/A^2
SIZES OF ERRORS AND NEGLECTED EFFECTS
Verlet test at omega dt = 0.3: full-step ratio 0.9774, half-step 0.9999
Full-step kinetic shift avoided: 0.46 K
Finite-gradient shift (harmonic, linear inverse temperature): 1.91e-03 K
Top mode energy 0.0125 eV
Quantum excess of top mode at 300 K: 5.80 K
PASS
```
